# Second Sound of a Purely Quadratic Flexural Branch in Two Dimensions: verification in Python

```python
"""
Result under test: for a flexural phonon branch omega = a q^2 in two dimensions,
with modes kept only above a small wavevector q0 and x0 = hbar a q0^2/(k T),
  momentum response     rho = k T/(8 pi a^2) * [1 + ln(1/x0)]
  second-sound speed    c^2 = (2 pi^2/3) (a k T/hbar) / [1 + ln(1/x0)]
so rho diverges and c tends to zero when q0 tends to zero.
Symbols: a = sqrt(kappa/areal mass), kappa bending stiffness, T temperature,
u drift velocity, n Bose occupation, C heat capacity per area.
Reduced units in the tests: hbar = k = T = a = 1, so wavevectors are in
q_T = sqrt(k T/(hbar a)) and speeds in v0 = sqrt(a k T/hbar).
"""
import numpy as np
from scipy import constants as const

pi = np.pi
Q_TOP = 6.5  # upper wavevector limit; occupation there is about exp(-42)


def bose_weight(omega):
    """n(n+1) at reduced frequency omega."""
    return 0.25 / np.sinh(omega / 2) ** 2


def log_grid(q_low, count):
    """Gauss-Legendre nodes and weights in ln q."""
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * np.log(Q_TOP / q_low)
    return q_low * np.exp(half * (nodes + 1)), half * weights


def log_slope(branch, q):
    """d omega / d ln q, which equals q times the group velocity."""
    h = 1e-4
    return (branch(q * np.exp(h)) - branch(q * np.exp(-h))) / (2 * h)


def moments(branch, q_low):
    """Energy, cross and momentum moments per area, by quadrature."""
    q, dlnq = log_grid(q_low, 240)
    omega = branch(q)
    measure = q**2 * dlnq * bose_weight(omega) / (2 * pi)
    return np.array([np.sum(measure * omega**2),
                     np.sum(measure * omega * log_slope(branch, q) / 2),
                     np.sum(measure * q**2 / 2)])


def hydro_speed(branches, q_low):
    energy, cross, momentum = sum(moments(b, q_low) for b in branches)
    return cross / np.sqrt(energy * momentum)


def kinetic_speed(branch, q_low, k=2e-4):
    """Speed from eigenvalues of the linear Boltzmann equation whose collision
    term (rate 1) conserves energy and momentum; k is the wavenumber."""
    q, dlnq = log_grid(q_low, 44)
    angle = (np.arange(8) + 0.5) * pi / 8
    omega = branch(q)
    root = np.sqrt(np.outer(q**2 * dlnq * bose_weight(omega), np.ones(8)))
    energy_vec = (root * omega[:, None]).ravel()
    momentum_vec = (root * np.outer(q, np.cos(angle))).ravel()
    energy_vec /= np.linalg.norm(energy_vec)
    momentum_vec /= np.linalg.norm(momentum_vec)
    velocity = np.outer(log_slope(branch, q) / q, np.cos(angle)).ravel()
    conserve = (np.outer(energy_vec, energy_vec)
                + np.outer(momentum_vec, momentum_vec))
    matrix = -1j * k * np.diag(velocity) - np.eye(velocity.size) + conserve
    values = np.linalg.eigvals(matrix)
    slow = values[values.real > -0.5]
    assert slow.size == 2
    return np.max(slow.imag) / k


def flexural(q):
    return q**2


def log_factor(q0):
    return 1 + np.log(1 / q0**2)


# Lattice constant K: sum of 1/|n|^2 over 0<|n|<N tends to 2 pi ln N + K.
eps = 0.01
i = np.arange(-62, 63)
n_sq = (i[:, None]**2 + i[None, :]**2).ravel()
n_sq = n_sq[n_sq > 0]
K_lattice = (np.sum(np.exp(-eps * n_sq) / n_sq) - eps
             + pi * (np.euler_gamma + np.log(eps)))
cut_factor = np.exp(-K_lattice / (2 * pi))


def sheet_from_modes(side):
    """Momentum response and heat capacity of a periodic square sheet, from
    sums over its modes with a small finite drift and temperature change."""
    q_min = 2 * pi / side
    top = int(np.ceil(Q_TOP / q_min))
    line = q_min * np.arange(-top, top + 1)
    qx, qy = np.meshgrid(line, line, indexing="ij")
    keep = qx**2 + qy**2 > 0
    qx, q2 = qx[keep], (qx**2 + qy**2)[keep]
    forward = qx > 0
    drift_limit = np.min(q2[forward] / qx[forward])
    assert abs(drift_limit / q_min - 1) < 1e-10
    u = 1e-3 * q_min
    response = np.sum(qx / np.expm1(q2 - qx * u)) / (u * side**2)
    d = 1e-3
    heat = np.sum(q2 / np.expm1(q2 / (1 + d)) - q2 / np.expm1(q2 / (1 - d)))
    return response, heat / (2 * d * side**2)


# Mode sums against the logarithmic law, its constant and the finite C.
responses = []
for side in (60.0, 120.0, 240.0):
    response, heat_capacity = sheet_from_modes(side)
    responses.append(response)
    predicted = log_factor(cut_factor * 2 * pi / side) / (8 * pi)
    assert abs(response / predicted - 1) < 1e-5
    assert abs(heat_capacity - (pi / 12 - 1 / side**2)) < 1e-5
assert np.allclose(np.diff(responses), np.log(2) / (4 * pi), rtol=1e-4)

# Boltzmann eigenvalues against the derived speed, at two cutoffs.
kinetic_rows = []
for q0 in (0.1, 1e-3):
    derived = np.sqrt(2 * (pi**2 / 3 - q0**2) / log_factor(q0))
    found = kinetic_speed(flexural, q0)
    assert abs(found / derived - 1) < 1e-4
    kinetic_rows.append((q0, found, derived))


# A stretched sheet: general speed formula, and tension as the new cutoff.
def stretched(q_s):
    return lambda q: q * np.sqrt(q**2 + q_s**2)


assert abs(kinetic_speed(stretched(0.3), 1e-3)
           / hydro_speed([stretched(0.3)], 1e-3) - 1) < 1e-4
tension_response = moments(stretched(0.01), 1e-5)[2]
assert abs(tension_response * 8 * pi / log_factor(0.01) - 1) < 1e-3

# Ripple stiffening: one-loop integral over the plane; the region outside the
# unit circle maps onto the inside by inversion and contributes equally.
t, wt = np.polynomial.legendre.leggauss(40)
t, wt = (t + 1) / 2, wt / 2
phi = (np.arange(4000) + 0.5) * 2 * pi / 4000
inner = np.mean(np.sin(phi)**4
                / (1 + t[:, None]**2 + 2 * t[:, None] * np.cos(phi))**2, axis=1)
loop = 2 * np.sum(wt * t * inner) * 2 * pi / (4 * pi**2)
assert abs(loop / (3 / (16 * pi)) - 1) < 1e-4

# Worked example: round parameters of a free one-atom-thick crystal.
kappa_eV, areal_mass, T, L = 1.5, 7.5e-7, 50.0, 10e-6
young, tension, eta = 300.0, 3e-3, 0.8
v_long, v_trans, cell_area = 20e3, 13e3, 0.05e-18
kappa = kappa_eV * const.e
kT = const.k * T
a = np.sqrt(kappa / areal_mass)
q_T = np.sqrt(kT / (const.hbar * a))
v0 = np.sqrt(a * kT / const.hbar)


def sheet_speed(size):
    q0 = cut_factor * 2 * pi / size / q_T
    return v0 * np.sqrt(2 * pi**2 / 3 / log_factor(q0))


q0_red = cut_factor * 2 * pi / L / q_T
factor = log_factor(q0_red)
rho = kT / (8 * pi * a**2) * factor
heat_cap = pi * const.k**2 * T / (12 * const.hbar * a)
c = sheet_speed(L)
assert abs(np.sqrt(T * heat_cap / rho) / c - 1) < 1e-10
assert abs(v0 * hydro_speed([flexural], q0_red) / c - 1) < 1e-5
u_max = a * 2 * pi / L
half_size = L * np.exp(1.5 * factor)
assert abs(sheet_speed(half_size) / c - 0.5) < 1e-10

small = 0.1e-6
r_small, c_small = sheet_from_modes(small * q_T)
direct_small = v0 * np.sqrt(c_small / r_small)
assert abs(direct_small / sheet_speed(small) - 1) < 1e-3

# Size of the neglected effects for the same sheet. The ripple dispersion is an
# assumed interpolation: at large q it keeps only eta/2 of the one-loop stiffness
# correction. Matching that correction in full would give about 1980 m/s for
# the speed with ripple stiffening alone.
q_s = np.sqrt(tension / areal_mass) / a
q_star = np.sqrt(loop * kT * young) / kappa
assert q_star < q_T


def rippled(q):
    return q**2 * (1 + (q_star / q_T / q)**2)**(eta / 4)


def rippled_stretched(q):
    return np.sqrt(rippled(q)**2 + (q_s / q_T * q)**2)


in_plane = [lambda q: q * v_long / v0, lambda q: q * v_trans / v0]
c_tension = v0 * hydro_speed([stretched(q_s / q_T)], q0_red)
c_ripple = v0 * hydro_speed([rippled], q0_red)
c_plane = v0 * hydro_speed([flexural] + in_plane, q0_red)
c_all = v0 * hydro_speed([rippled_stretched] + in_plane, q0_red)
q_zone = np.sqrt(4 * pi / cell_area)
total_heat = moments(flexural, q0_red)[0]
beyond_half = moments(flexural, 0.5 * q_zone / q_T)[0] / total_heat
beyond_zone = moments(flexural, q_zone / q_T)[0] / total_heat

print("TESTS IN REDUCED UNITS")
print(f"lattice constant K: {K_lattice:.6f}")
print(f"cutoff factor exp(-K/2pi): {cut_factor:.4f}")
for side, r in zip((60, 120, 240), responses):
    print(f"momentum response by mode sum, side {side}: {r:.6f}")
print(f"predicted rise per doubling ln2/(4 pi): {np.log(2)/(4*pi):.6f}")
for q0, found, derived in kinetic_rows:
    print(f"speed at q0={q0:g}: Boltzmann {found:.5f}, formula {derived:.5f}")
print("EXAMPLE: INPUTS")
print(f"bending stiffness: {kappa_eV:.2f} eV")
print(f"areal mass: {areal_mass*1e6:.2f} mg/m2")
print(f"temperature: {T:.0f} K")
print(f"side of sheet: {L*1e6:.0f} um")
print("EXAMPLE: RESULTS")
print(f"dispersion coefficient a: {a:.3e} m2/s")
print(f"thermal wavevector q_T: {q_T*1e-9:.3f} 1/nm")
print(f"speed unit v0: {v0:.0f} m/s")
print(f"cutoff wavevector q0: {cut_factor*2*pi/L*1e-9:.3e} 1/nm")
print(f"x0: {q0_red**2:.3e}")
print(f"logarithmic factor 1+ln(1/x0): {factor:.2f}")
print(f"share of response per decade of q: {200*np.log(10)/factor:.1f} %")
print(f"momentum response rho: {rho:.3e} kg/m2")
print(f"heat capacity per area C: {heat_cap:.3e} J/(K m2)")
print(f"second-sound speed c: {c:.0f} m/s")
print(f"transit time L/c: {L/c*1e9:.2f} ns")
print(f"largest allowed drift along a side: {u_max:.3f} m/s")
print(f"temperature swing at that drift: {T*u_max/c*1e3:.1f} mK")
for size in (0.1e-6, 1e-6, 1e-3, 1.0):
    print(f"speed for side {size*1e6:g} um: {sheet_speed(size):.0f} m/s")
print(f"speed for side 0.1 um by mode sum: {direct_small:.0f} m/s")
print(f"side that halves c: {half_size:.2e} m")
print("NEGLECTED EFFECTS, SAME SHEET")
print(f"tension: {tension*1e3:.1f} mN/m")
print(f"tension wavevector q_s: {q_s*1e-9:.4f} 1/nm")
print(f"speed with tension: {c_tension:.0f} m/s")
print(f"2D Young modulus: {young:.0f} N/m; ripple exponent: {eta:.1f}")
print(f"ripple wavevector q*: {q_star*1e-9:.4f} 1/nm")
print(f"speed with ripple stiffening (assumed interpolation): {c_ripple:.0f} m/s")
print(f"in-plane sound speeds: {v_long:.0f} and {v_trans:.0f} m/s")
print(f"speed with in-plane branches: {c_plane:.0f} m/s")
print(f"speed with all three: {c_all:.0f} m/s, ratio {c_all/c:.2f}")
print(f"cell area: {cell_area*1e18:.3f} nm2")
print(f"zone radius: {q_zone*1e-9:.2f} 1/nm")
print(f"heat capacity of quadratic branch beyond half zone radius: {100*beyond_half:.2f} %")
print(f"heat capacity of quadratic branch beyond zone radius: {100*beyond_zone:.1e} %")
print("tests ok")
```

Printed output:

```
TESTS IN REDUCED UNITS
lattice constant K: 2.584982
cutoff factor exp(-K/2pi): 0.6627
momentum response by mode sum, side 60: 0.252092
momentum response by mode sum, side 120: 0.307251
momentum response by mode sum, side 240: 0.362410
predicted rise per doubling ln2/(4 pi): 0.055159
speed at q0=0.1: Boltzmann 1.08180, formula 1.08180
speed at q0=0.001: Boltzmann 0.66642, formula 0.66642
EXAMPLE: INPUTS
bending stiffness: 1.50 eV
areal mass: 0.75 mg/m2
temperature: 50 K
side of sheet: 10 um
EXAMPLE: RESULTS
dispersion coefficient a: 5.661e-07 m2/s
thermal wavevector q_T: 3.401 1/nm
speed unit v0: 1925 m/s
cutoff wavevector q0: 4.164e-04 1/nm
x0: 1.499e-08
logarithmic factor 1+ln(1/x0): 19.02
share of response per decade of q: 24.2 %
momentum response rho: 1.630e-09 kg/m2
heat capacity per area C: 4.180e-05 J/(K m2)
second-sound speed c: 1132 m/s
transit time L/c: 8.83 ns
largest allowed drift along a side: 0.356 m/s
temperature swing at that drift: 15.7 mK
speed for side 0.1 um: 1577 m/s
speed for side 1 um: 1301 m/s
speed for side 1000 um: 929 m/s
speed for side 1e+06 um: 762 m/s
speed for side 0.1 um by mode sum: 1577 m/s
side that halves c: 2.44e+07 m
NEGLECTED EFFECTS, SAME SHEET
tension: 3.0 mN/m
tension wavevector q_s: 0.1117 1/nm
speed with tension: 1762 m/s
2D Young modulus: 300 N/m; ripple exponent: 0.8
ripple wavevector q*: 0.4626 1/nm
speed with ripple stiffening (assumed interpolation): 1859 m/s
in-plane sound speeds: 20000 and 13000 m/s
speed with in-plane branches: 1134 m/s
speed with all three: 1950 m/s, ratio 1.72
cell area: 0.050 nm2
zone radius: 15.85 1/nm
heat capacity of quadratic branch beyond half zone radius: 5.65 %
heat capacity of quadratic branch beyond zone radius: 5.7e-06 %
tests ok
```
